**Mixed-isotope lines of an inversion-symmetric nitrogen pair in silicon**

The program examines (A − m₁z)(A − m₂z) = B², where z = ω², m₁ and m₂ are the nitrogen masses, A is the on-site stiffness and B the N–N coupling after elimination of the host. Near the local lines this gives ν± = (ν₁+ν₂)/2 ± ½√(Δ²+4J²), with ν₁ and ν₂ the on-site wavenumbers, Δ = ν₁ − ν₂, and J half the infrared–Raman separation of a pure pair. It asserts that the closed forms of A and B agree with numerical elimination, and that full diagonalization of a six-atom cluster satisfies the secular equation and agrees with the approximate frequencies and infrared strengths within stated tolerances. It also asserts that the coupling vanishes for a ring angle of 90° at silicon, and that the y band of an isotopically mixed sample has two maxima at 89° and three at 70°. At 89° the mixed lines lie 2.0 and 2.7 cm⁻¹ below the pure infrared lines in the y band, and about 1 cm⁻¹ above them in the x band. These displacements follow from chosen bond springs with no direct N–N spring, and do not show that the real pair is weakly coupled. Hartree–Fock calculations on small, unrelaxed Si₂N₂ ring molecules give an N–N force constant along x of −108 to −126 N/m. Inserted in the model, it makes the x coupling strong and puts one mixed line between the two pure infrared lines. The remaining output sizes anharmonicity, a direct N–N spring, bond tilt, silicon isotopes and thermal population for the same model parameters.

## Program and output

```python
# RESULT UNDER TEST: for an inversion-symmetric N pair in a harmonic host,
#   (A - m1 z)(A - m2 z) = B^2,   z = omega^2,
# gives the mixed-isotope lines. A(z), B(z): on-site stiffness and N-N coupling
# after elimination of the host. Near the local lines this becomes
#   nu = (nu1 + nu2)/2 +- sqrt(Delta^2 + 4 J^2)/2,  Delta = nu1 - nu2,
# with pure-pair infrared lines at nu_i + J. Small |J| gives two lines close
# to those of the pure pairs.
# Model: planar ring N-Si-N-Si plus one outer Si on each N; bond springs;
# each Si is also tied isotropically to a fixed crystal.
# Units: stiffness N/m, mass u, z in (N/m)/u, wavenumber cm^-1.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

M14, M15, MSI = 14.0031, 15.0001, 28.0855
F_RING, F_OUT, K_HOST = 310.0, 290.0, 150.0
ANGLE = 89.0
FWHM = 6.0
TO_CM = 1 / np.sqrt(const.atomic_mass) / (2 * np.pi * const.c * 100)
AXES = {"x": 0, "y": 1}
# fixed charges: each N-Si bond moves one electron to N; the cluster is neutral
CHARGE = np.array([-3.0, -3.0, 2.0, 2.0, 1.0, 1.0])


def force_matrix(angle, tilt=0.0, direct=0.0):
    """Atoms: N1, N2, shared Si top, shared Si bottom, outer Si left, right."""
    half, t = np.radians(angle / 2), np.radians(tilt)
    s, c = np.sin(half), np.cos(half)
    bonds = [(0, 2, (s, c), F_RING), (0, 3, (s, -c), F_RING),
             (1, 2, (-s, c), F_RING), (1, 3, (-s, -c), F_RING),
             (0, 4, (-np.cos(t), -np.sin(t)), F_OUT),
             (1, 5, (np.cos(t), np.sin(t)), F_OUT),
             (0, 1, (1.0, 0.0), direct)]
    phi = np.zeros((12, 12))
    for i, j, e, f in bonds:
        row = np.zeros(12)
        row[2 * i:2 * i + 2] = e
        row[2 * j:2 * j + 2] = -np.array(e)
        phi += f * np.outer(row, row)
    phi[4:, 4:] += K_HOST * np.eye(8)
    return phi


def local_pair(angle, axis, ma, mb, si=(MSI,) * 4, **kw):
    """Two highest modes of one polarization: z, wavenumber, strength, vectors."""
    mass = np.repeat([ma, mb, *si], 2)
    root = np.sqrt(mass)
    z, v = np.linalg.eigh(force_matrix(angle, **kw) / np.outer(root, root))
    u = v / root[:, None]
    a = AXES[axis]
    own = u[a]**2 + u[2 + a]**2
    other = u[1 - a]**2 + u[3 - a]**2
    pick = np.where(own > other)[0][-2:][::-1]
    strength = (CHARGE @ u[a::2][:, pick])**2
    return z[pick], TO_CM * np.sqrt(z[pick]), strength, u[:, pick]


def stiffness(z, angle, axis):
    """Closed forms of A(z) and B(z) for the ring model."""
    c, f, h = np.cos(np.radians(angle)), F_RING, K_HOST - MSI * z
    d = (f + h)**2 - (f * c)**2
    if axis == "x":
        return (F_OUT * h / (F_OUT + h) + (1 - c) * f * h * (f + h) / d,
                (1 - c) * f**2 * c * h / d)
    return (1 + c) * f * h * (f + h) / d, -(1 + c) * f**2 * c * h / d


def slope(function, z, step=1e-4):
    return (function(z + step) - function(z - step)) / (2 * step)


def site(m, angle, axis):
    """On-site z, wavenumber, effective mass, coupling B, coupling J."""
    z = brentq(lambda q: stiffness(q, angle, axis)[0] - m * q, 22.0, 120.0)
    mu = m - slope(lambda q: stiffness(q, angle, axis)[0], z)
    b = stiffness(z, angle, axis)[1]
    nu = TO_CM * np.sqrt(z)
    return z, nu, mu, b, nu * b / (2 * mu * z)


def infrared(angle, axis, m, **kw):
    """Infrared line and its strength for a pair of equal isotopes."""
    _, nu, strength, _ = local_pair(angle, axis, m, m, **kw)
    k = int(np.argmax(strength))
    return nu[k], strength[k]


def displacements(angle, axis, **kw):
    mixed = local_pair(angle, axis, M14, M15, **kw)[1]
    return (mixed[0] - infrared(angle, axis, M14, **kw)[0],
            mixed[1] - infrared(angle, axis, M15, **kw)[0])


def count_maxima(angle, axis):
    """Maxima in the band of a sample with equal amounts of both isotopes."""
    lines = []
    for ma, mb, weight in ((M14, M14, 1), (M14, M15, 2), (M15, M15, 1)):
        _, nu, strength, _ = local_pair(angle, axis, ma, mb)
        lines += [(n, weight * s) for n, s in zip(nu, strength)]
    centres = [n for n, _ in lines]
    grid = np.arange(min(centres) - 40, max(centres) + 40, 0.05)
    y = sum(s / (1 + ((grid - n) / (FWHM / 2))**2) for n, s in lines)
    top = (y[1:-1] > y[:-2]) & (y[1:-1] > y[2:]) & (y[1:-1] > 0.1 * y.max())
    return int(top.sum())


# Elimination of the host, done numerically, against the closed forms.
for angle in (70.0, 89.0, 100.0):
    phi = force_matrix(angle)
    for z in (32.0, 55.0):
        host = phi[4:, 4:] - MSI * z * np.eye(8)
        reduced = phi[:4, :4] - phi[:4, 4:] @ np.linalg.solve(host, phi[4:, :4])
        for axis, a in AXES.items():
            A, B = stiffness(z, angle, axis)
            assert abs(reduced[a, a] - A) < 1e-8
            assert abs(reduced[a, 2 + a] - B) < 1e-8
        assert abs(reduced[0, 1]) + abs(reduced[0, 3]) < 1e-8
# With only bond springs and isotropic Si ties, and no direct N-N spring,
# orthogonal bonds at the shared Si remove the coupling.
phi = force_matrix(90.0)
host = phi[4:, 4:] - MSI * 40.0 * np.eye(8)
reduced = phi[:4, :4] - phi[:4, 4:] @ np.linalg.solve(host, phi[4:, :4])
assert np.max(np.abs(reduced[:2, 2:])) < 1e-8

print(f"N masses {M14:.4f}, {M15:.4f} u; mean Si mass {MSI:.4f} u")
print(f"Ring, outer, host springs: {F_RING:.0f}, {F_OUT:.0f}, {K_HOST:.0f} N/m")
print(f"Ring angle at Si: {ANGLE:.1f} deg; rough line FWHM: {FWHM:.1f} cm^-1")

saved = {}
for axis in ("y", "x"):
    s1, s2 = site(M14, ANGLE, axis), site(M15, ANGLE, axis)
    delta = s1[1] - s2[1]
    J = np.sign(s1[4]) * np.sqrt(s1[4] * s2[4])
    split = np.sqrt(delta**2 + 4 * J**2)
    predicted = (s1[1] + s2[1]) / 2 + np.array([0.5, -0.5]) * split
    weak = np.array([s1[1] + J**2 / delta, s2[1] - J**2 / delta])
    zmix, mixed, strength, _ = local_pair(ANGLE, axis, M14, M15)
    for z in zmix:
        A, B = stiffness(z, ANGLE, axis)
        assert abs((A - M14 * z) * (A - M15 * z) - B**2) < 1e-9 * (M14 * z)**2
    assert np.max(np.abs(mixed - predicted)) < 0.1   # linearized A and B
    assert np.max(np.abs(mixed - weak)) < 0.1        # next order in J/Delta
    ir, raman, half_strength = [], [], []
    for m, s in ((M14, s1), (M15, s2)):
        zp, nu, st, u = local_pair(ANGLE, axis, m, m)
        k = int(np.argmax(st))
        assert st[1 - k] < 1e-10 * st[k]             # gerade mode is dark
        assert abs(nu[k] - s[1] - s[4]) < 0.1
        assert abs(nu[1 - k] - s[1] + s[4]) < 0.1
        carried = MSI * np.sum(u[4:, k]**2) / np.sum(u[:4, k]**2)
        formula = -slope(lambda q: sum(stiffness(q, ANGLE, axis)), zp[k])
        assert abs(carried - formula) < 1e-4
        ir.append(nu[k])
        raman.append(nu[1 - k])
        half_strength.append(st[k] / 2)
    relative = strength / np.array(half_strength)
    sin2a = 2 * J / split
    assert np.max(np.abs(relative - np.array([1 + sin2a, 1 - sin2a]))) < 0.05
    bare = s1[1] * (1 - np.sqrt(M14 / M15))
    assert delta < bare                              # host motion reduces shift
    saved[axis] = (s1, s2, delta, J, ir)
    print(f"{axis} band: on-site nu1, nu2 = {s1[1]:.2f}, {s2[1]:.2f} cm^-1")
    print(f"  Delta = {delta:.2f}, bare-N shift = {bare:.2f} cm^-1")
    print(f"  effective masses mu1, mu2 = {s1[2]:.2f}, {s2[2]:.2f} u")
    print(f"  B at z1, z2 = {s1[3]:.3f}, {s2[3]:.3f} N/m")
    print(f"  J1, J2, J = {s1[4]:.3f}, {s2[4]:.3f}, {J:.3f} cm^-1")
    print(f"  2|J|/Delta = {2 * abs(J) / delta:.3f} (dimensionless)")
    print(f"  infrared 14-14, 15-15: {ir[0]:.2f}, {ir[1]:.2f} cm^-1")
    print(f"  Raman 14-14, 15-15: {raman[0]:.2f}, {raman[1]:.2f} cm^-1")
    print(f"  mixed, cluster: {mixed[0]:.2f}, {mixed[1]:.2f} cm^-1")
    print(f"  mixed, two-level: {predicted[0]:.2f}, {predicted[1]:.2f} cm^-1")
    print(f"  mixed, weak limit: {weak[0]:.2f}, {weak[1]:.2f} cm^-1")
    print(f"  mixed minus pure IR: {mixed[0] - ir[0]:+.2f}, "
          f"{mixed[1] - ir[1]:+.2f} cm^-1")
    print(f"  relative strengths: {relative[0]:.3f}, {relative[1]:.3f}; "
          f"formula {1 + sin2a:.3f}, {1 - sin2a:.3f}")

# Doublet at weak coupling, triplet at strong coupling.
assert count_maxima(ANGLE, "y") == 2
assert count_maxima(70.0, "y") == 3
_, nu70, st70, _ = local_pair(70.0, "y", M14, M15)
bright = nu70[int(np.argmax(st70))]
pure70 = [infrared(70.0, "y", m)[0] for m in (M14, M15)]
assert abs(bright - np.mean(pure70)) < 1.5           # remainder Delta^2/(8J)
print("y-band scan: angle (deg), J, displacements (cm^-1), maxima")
for angle in (70.0, 80.0, 85.0, 88.0, 89.0, 89.9):
    a, b = site(M14, angle, "y")[4], site(M15, angle, "y")[4]
    up, low = displacements(angle, "y")
    print(f"  {angle:.1f}: {np.sign(a) * np.sqrt(a * b):.2f}, "
          f"{up:+.2f}, {low:+.2f}, {count_maxima(angle, 'y')}")
print(f"70 deg: pure IR {pure70[0]:.2f}, {pure70[1]:.2f}; "
      f"bright mixed {bright:.2f} cm^-1")


def quantum_pair(mu_a, mu_b, mu_ref, nu_ref, ratio, depth, cross=0.0):
    """Fundamentals of two coupled anharmonic sites (Morse to fourth order)."""
    n, keep = 40, 8
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    q = (low + low.T) / np.sqrt(2)
    p2 = -(low - low.T) @ (low - low.T) / 2
    a = np.sqrt(nu_ref / (2 * depth))
    energies, coords, squares = [], [], []
    for mu, sign in ((mu_a, 1), (mu_b, -1)):         # inversion flips the cubic
        q2 = q @ q
        h = nu_ref / 2 * (mu_ref / mu * p2 + q2 - sign * a * q2 @ q
                          + 7 / 12 * a**2 * q2 @ q2)
        e, v = np.linalg.eigh(h)
        v = v[:, :keep]
        energies.append(np.diag(e[:keep]))
        coords.append(v.T @ q @ v)
        squares.append(v.T @ q2 @ v)
    one = np.eye(keep)
    H = (np.kron(energies[0], one) + np.kron(one, energies[1])
         + nu_ref * ratio * np.kron(*coords) + cross * np.kron(*squares))
    e, v = np.linalg.eigh(H)
    dipole = np.kron(coords[0], one) + np.kron(one, coords[1])
    strength = (v[:, 0] @ dipole @ v[:, 1:3])**2
    return (e[1:3] - e[0])[::-1], strength[::-1]


s1 = saved["x"][0]
mu1, mu2 = s1[2], s1[2] + M15 - M14
ratio = s1[3] / (s1[2] * s1[0])
ev = const.e / (const.h * const.c * 100)
depth_ev, cross_cm = 4.0, -4.0
results = []
for depth, cross in ((np.inf, 0.0), (depth_ev * ev, 0.0),
                     (depth_ev * ev, cross_cm)):
    nu, st = quantum_pair(mu1, mu1, mu1, s1[1], ratio, depth, cross)
    pure = nu[int(np.argmax(st))]
    mix = quantum_pair(mu1, mu2, mu1, s1[1], ratio, depth, cross)[0][0]
    results.append((pure, mix - pure))
lowering = results[0][0] - results[1][0]
assert lowering > 5.0
assert abs(results[1][1] - results[0][1]) < 0.1
print(f"Anharmonic x site: depth {depth_ev:.1f} eV, "
      f"line lowered {lowering:.2f} cm^-1")
print(f"  upper mixed-pure, harmonic/anharmonic: {results[0][1]:+.3f}, "
      f"{results[1][1]:+.3f} cm^-1")
print(f"  with cross term {cross_cm:.1f} cm^-1: {results[2][1]:+.3f} cm^-1")

direct, tilt = 5.0, 10.0
d = displacements(ANGLE, "x", direct=direct)
print(f"Direct N-N spring {direct:.0f} N/m, x displacements: "
      f"{d[0]:+.2f}, {d[1]:+.2f} cm^-1")
for axis in ("y", "x"):
    d = displacements(ANGLE, axis, tilt=tilt)
    print(f"Outer-bond tilt {tilt:.0f} deg, {axis} displacements: "
          f"{d[0]:+.2f}, {d[1]:+.2f} cm^-1")
SI28, SI29, SI30, SHARE28 = 27.9769, 28.9765, 29.9738, 0.922
base = infrared(ANGLE, "y", M14, si=(SI28,) * 4)[0]
moved = [infrared(ANGLE, "y", M14, si=(m, SI28, SI28, SI28))[0] - base
         for m in (SI29, SI30)]
print(f"One shared 29Si, 30Si moves y IR line: {moved[0]:+.2f}, "
      f"{moved[1]:+.2f} cm^-1")
print(f"Pairs with both shared Si = 28Si: {100 * SHARE28**2:.0f} % "
      f"(28Si share {100 * SHARE28:.1f} %)")
T = 300.0
boltz = np.exp(-const.h * const.c * 100 * saved["y"][4][0] / (const.k * T))
print(f"First excited/ground population, y line, {T:.0f} K: {100 * boltz:.2f} %")
print("tests ok")
```

Output:

```
N masses 14.0031, 15.0001 u; mean Si mass 28.0855 u
Ring, outer, host springs: 310, 290, 150 N/m
Ring angle at Si: 89.0 deg; rough line FWHM: 6.0 cm^-1
y band: on-site nu1, nu2 = 776.42, 760.95 cm^-1
  Delta = 15.48, bare-N shift = 26.25 cm^-1
  effective masses mu1, mu2 = 23.51, 26.07 u
  B at z1, z2 = 5.006, 5.558 N/m
  J1, J2, J = 2.327, 2.377, 2.352 cm^-1
  2|J|/Delta = 0.304 (dimensionless)
  infrared 14-14, 15-15: 778.72, 763.29 cm^-1
  Raman 14-14, 15-15: 774.07, 758.54 cm^-1
  mixed, cluster: 776.74, 760.57 cm^-1
  mixed, two-level: 776.77, 760.60 cm^-1
  mixed, weak limit: 776.78, 760.59 cm^-1
  mixed minus pure IR: -1.98, -2.73 cm^-1
  relative strengths: 1.281, 0.702; formula 1.291, 0.709
x band: on-site nu1, nu2 = 960.20, 935.56 cm^-1
  Delta = 24.64, bare-N shift = 32.46 cm^-1
  effective masses mu1, mu2 = 18.34, 20.04 u
  B at z1, z2 = -1.996, -2.190 N/m
  J1, J2, J = -0.962, -0.992, -0.977 cm^-1
  2|J|/Delta = 0.079 (dimensionless)
  infrared 14-14, 15-15: 959.23, 934.56 cm^-1
  Raman 14-14, 15-15: 961.16, 936.54 cm^-1
  mixed, cluster: 960.23, 935.51 cm^-1
  mixed, two-level: 960.24, 935.52 cm^-1
  mixed, weak limit: 960.24, 935.52 cm^-1
  mixed minus pure IR: +1.00, +0.95 cm^-1
  relative strengths: 0.923, 1.081; formula 0.921, 1.079
y-band scan: angle (deg), J, displacements (cm^-1), maxima
  70.0: 39.71, -8.02, -76.21, 3
  80.0: 21.91, -6.79, -37.94, 3
  85.0: 11.44, -5.43, -17.58, 4
  88.0: 4.67, -3.34, -6.02, 3
  89.0: 2.35, -1.98, -2.73, 2
  89.9: 0.24, -0.23, -0.24, 2
70 deg: pure IR 887.88, 869.70; bright mixed 879.86 cm^-1
Anharmonic x site: depth 4.0 eV, line lowered 13.40 cm^-1
  upper mixed-pure, harmonic/anharmonic: +0.998, +1.005 cm^-1
  with cross term -4.0 cm^-1: +0.869 cm^-1
Direct N-N spring 5 N/m, x displacements: +3.80, +2.82 cm^-1
Outer-bond tilt 10 deg, y displacements: -1.87, -2.54 cm^-1
Outer-bond tilt 10 deg, x displacements: +0.93, +0.89 cm^-1
One shared 29Si, 30Si moves y IR line: -2.75, -5.30 cm^-1
Pairs with both shared Si = 28Si: 85 % (28Si share 92.2 %)
First excited/ground population, y line, 300 K: 2.39 %
tests ok
```
